# The angular width of Y_ll and the flatness of circular orbits: a program that tests the result

```python
# Result under test: |Y_ll|^2 = N_l cos(latitude)^(2l) tends to a Gaussian
# band of standard deviation 1/sqrt(2l) about the equator. The vector-model
# tilt, atan(1/sqrt(l)), gives the same width at large l after an rms average
# round the orbit.
# Hydrogen circular states (l = m = n-1) are therefore relatively thin rings.
# Symbols: l, m angular momentum numbers; n principal number; u = cos(theta);
# lat = latitude; rho = distance from the z axis. Atomic units inside;
# printed lengths in angstrom, energies in eV, angles in degrees.
# The nucleus is held fixed: the finite proton mass would raise the hydrogen
# lengths by about 0.05% and reduce the size of the energies by as much.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import lpmv

angstrom = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
u, weight = np.polynomial.legendre.leggauss(400)
latitude = np.arcsin(u)


def peak_formula(l):
    return (2*l + 1) * math.comb(2*l, l) / 4**l / (4*math.pi)


def band_data(l):
    """Moments of the band, from the associated Legendre function."""
    shape = lpmv(l, l, u)**2
    norm = 2*math.pi * np.sum(weight*shape)
    density = shape / norm
    formula = peak_formula(l) * np.cos(latitude)**(2*l)
    assert np.max(np.abs(density - formula)) < 1e-9 * peak_formula(l)
    probability = 2*math.pi * weight * density
    mean_u2 = np.sum(probability * u**2)
    mean_u4 = np.sum(probability * u**4)
    mean_tan2 = np.sum(probability * u**2/(1 - u**2))
    rms_lat = math.sqrt(np.sum(probability * latitude**2))
    assert abs(mean_u2*(2*l + 3) - 1) < 1e-9
    assert abs(mean_tan2*2*l - 1) < 1e-9
    kurtosis = mean_u4/mean_u2**2
    assert abs(kurtosis - 3*(2*l + 3)/(2*l + 5)) < 1e-8
    sigma = 1/math.sqrt(2*l)
    inside = quad(lambda x: math.cos(x)**(2*l + 1), -sigma, sigma)[0]
    total = quad(lambda x: math.cos(x)**(2*l + 1),
                 -math.pi/2, math.pi/2, points=[0.0])[0]
    fraction = inside/total
    assert abs(rms_lat/sigma - 1) < 1/l
    assert abs(fraction - math.erf(1/math.sqrt(2))) < 0.5/l
    return sigma, rms_lat, mean_u2, mean_tan2, kurtosis, fraction


print("Band: l, 1/sqrt(2l) [deg], rms latitude [deg], part within 1 sigma")
for l in (1, 5, 20, 49):
    row = band_data(l)
    print(f"  {l:3d} {math.degrees(row[0]):9.3f} "
          f"{math.degrees(row[1]):9.3f} {row[5]:8.4f}")
print(f"Gaussian part within 1 sigma: {math.erf(1/math.sqrt(2)):.4f}")

# Largest error of the Gaussian, relative to the peak
fine_lat = np.linspace(0, 1.5, 150001)


def gaussian_error(l):
    difference = np.exp(-l*fine_lat**2) - np.cos(fine_lat)**(2*l)
    assert difference.min() > -1e-13
    return difference.max()


assert abs(gaussian_error(400)*400/(2*math.exp(-2)/3) - 1) < 0.01

n = 50
l = n - 1
sigma, rms_lat, mean_u2, mean_tan2, kurtosis, fraction = band_data(l)
gauss_peak = math.sqrt(l/math.pi)/(2*math.pi)
peak_ratio = peak_formula(l)/gauss_peak
assert abs(peak_ratio - 1 - 3/(8*l)) < 1/l**2
print(f"Example: n = {n}, l = m = {l}")
print(f"Peak density N_l: {peak_formula(l):.5f} per steradian")
print(f"Gaussian peak density: {gauss_peak:.5f} per steradian")
print(f"Largest Gaussian error / peak: {gaussian_error(l):.6f}")
print(f"Leading error estimate / peak: {2*math.exp(-2)/(3*l):.6f}")
print(f"Mean cos^2(theta): {mean_u2:.6f}")
print(f"Mean tan^2(latitude): {mean_tan2:.6f}")
print(f"Kurtosis of cos(theta): {kurtosis:.4f}")

# Angular momentum matrices: transverse components in the state m = l
m_values = np.arange(l, -l, -1)
ladder = 0.5*np.sqrt(l*(l + 1) - m_values*(m_values - 1))
lx = np.diag(ladder, 1) + np.diag(ladder, -1)
lx_values, lx_vectors = np.linalg.eigh(lx)
lx_probability = lx_vectors[0]**2
binomial = np.array([math.comb(2*l, k)/4**l for k in range(2*l + 1)])
assert np.max(np.abs(lx_probability - binomial)) < 1e-10
lx_variance = np.sum(lx_probability*lx_values**2)
lx_kurtosis = np.sum(lx_probability*lx_values**4)/lx_variance**2
assert abs(lx_variance - l/2) < 1e-8
assert abs(lx_kurtosis - (3 - 1/l)) < 1e-8
assert abs(lx_variance/l**2 - mean_tan2) < 1e-9

# One inclined classical orbit, built by rotating a circle about the x axis
tilt = math.acos(l/math.sqrt(l*(l + 1)))
assert abs(math.tan(tilt) - 1/math.sqrt(l)) < 1e-12
phase = np.arange(3600)*2*math.pi/3600
circle = np.array([np.cos(phase), np.sin(phase), 0*phase])
rotation = np.array([[1, 0, 0],
                     [0, math.cos(tilt), -math.sin(tilt)],
                     [0, math.sin(tilt), math.cos(tilt)]])
height = (rotation @ circle)[2]
orbit_u2 = np.mean(height**2)
orbit_kurtosis = np.mean(height**4)/orbit_u2**2
orbit_rms_lat = math.sqrt(np.mean(np.arcsin(height)**2))
assert abs(orbit_u2 - 1/(2*(l + 1))) < 1e-12
assert abs(orbit_kurtosis - 1.5) < 1e-10
assert abs(orbit_rms_lat/sigma - 1) < 1/l
print(f"Vector-model tilt: {math.degrees(tilt):.3f} deg")
print(f"Tilt / (1/sqrt(2l)): {tilt/sigma:.4f}")
print(f"Rms latitude of tilted orbit: {math.degrees(orbit_rms_lat):.3f} deg")
print(f"Mean sin^2(latitude) of tilted orbit: {orbit_u2:.6f}")
print(f"Kurtosis for one tilt: {orbit_kurtosis:.4f}")
print(f"Variance of L_x: {lx_variance:.4f} hbar^2")
print(f"Kurtosis of L_x: {lx_kurtosis:.4f}")


def radial_state(n):
    """Lowest radial state for l = n-1, solved by finite differences."""
    l = n - 1
    r = np.linspace(0, n**2 + 14*n**1.5, 6002)[1:-1]
    h = r[1] - r[0]
    diagonal = 1/h**2 + l*(l + 1)/(2*r**2) - 1/r
    off = np.full(len(r) - 1, -0.5/h**2)
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(0, 0))
    probability = vector[:, 0]**2
    probability /= probability.sum()
    mean_r = np.sum(probability*r)
    mean_r2 = np.sum(probability*r**2)
    spread = math.sqrt(np.sum(probability*(r - mean_r)**2))
    assert abs(energy[0]*(-2*n**2) - 1) < 1e-4
    assert abs(mean_r/(n**2 + n/2) - 1) < 1e-4
    assert abs(mean_r2/(n**2*(n + 1)*(2*n + 1)/2) - 1) < 1e-4
    assert abs(spread/(n*math.sqrt(2*n + 1)/2) - 1) < 1e-3
    z_rms = math.sqrt(mean_r2*band_data(l)[2])
    assert abs(z_rms/(n*math.sqrt((n + 1)/2)) - 1) < 1e-4
    return energy[0], mean_r, spread, z_rms


print("Ring: n, mean r [angstrom], z_rms [angstrom], z_rms/mean r, "
      "1/sqrt(2n)")
for number in (2, 10, 50):
    energy, mean_r, spread, z_rms = radial_state(number)
    print(f"  {number:3d} {mean_r*angstrom:10.3f} {z_rms*angstrom:9.3f} "
          f"{z_rms/mean_r:8.4f} {1/math.sqrt(2*number):8.4f}")

# Full density and vertical momentum on a cylindrical grid, for n = 50
rho = np.arange(800.0, 5000.0, 5.0)[:, None]
z = np.arange(-2000.0, 2000.1, 5.0)[None, :]
log_psi = l*np.log(rho) - np.sqrt(rho**2 + z**2)/n
psi = np.exp(log_psi - log_psi.max())
grid_probability = rho*psi**2
total = grid_probability.sum()
grid_z2 = np.sum(grid_probability*z**2)/total
mean_rho = np.sum(grid_probability*rho)/total
rho_spread = math.sqrt(np.sum(grid_probability*(rho - mean_rho)**2)/total)
slope = np.gradient(psi, 5.0, axis=1)
grid_pz2 = np.sum(rho*slope**2)/total
assert abs(grid_z2/(n**2*(n + 1)/2) - 1) < 1e-4
assert abs(grid_pz2*n**2*(2*n + 1) - 1) < 1e-3
assert abs(rho_spread/math.sqrt(grid_z2) - 1) < 0.03
product = grid_z2*grid_pz2
assert abs(product - (n + 1)/(2*(2*n + 1))) < 1e-3

# Vertical oscillation about the classical ring of radius n^2
step = 10.0
potential_change = -1/math.hypot(n**2, step) + 1/n**2
omega = math.sqrt(2*potential_change/step**2)
assert abs(omega*n**3 - 1) < 1e-4
zero_point = math.sqrt(1/(2*omega))
assert abs(zero_point/math.sqrt(grid_z2) - 1) < 1/n

print(f"Energy, n = {n}: {energy*hartree:.6f} eV")
print(f"Radial spread: {spread*angstrom:.3f} angstrom")
print(f"Spread of distance from axis: {rho_spread*angstrom:.3f} angstrom")
print(f"Vertical quantum hbar*omega: {omega*hartree:.4e} eV")
print(f"Zero-point rms height: {zero_point*angstrom:.3f} angstrom")
print(f"Mean z^2 times mean p_z^2: {product:.4f} hbar^2")
print("OK")
```

Printed output:

```
Band: l, 1/sqrt(2l) [deg], rms latitude [deg], part within 1 sigma
    1    40.514    28.370   0.8374
    5    18.119    16.521   0.7209
   20     9.059     8.840   0.6926
   49     5.788     5.729   0.6868
Gaussian part within 1 sigma: 0.6827
Example: n = 50, l = m = 49
Peak density N_l: 0.63335 per steradian
Gaussian peak density: 0.62855 per steradian
Largest Gaussian error / peak: 0.001849
Leading error estimate / peak: 0.001841
Mean cos^2(theta): 0.009901
Mean tan^2(latitude): 0.010204
Kurtosis of cos(theta): 2.9417
Vector-model tilt: 8.130 deg
Tilt / (1/sqrt(2l)): 1.4047
Rms latitude of tilted orbit: 5.744 deg
Mean sin^2(latitude) of tilted orbit: 0.010000
Kurtosis for one tilt: 1.5000
Variance of L_x: 24.5000 hbar^2
Kurtosis of L_x: 2.9796
Ring: n, mean r [angstrom], z_rms [angstrom], z_rms/mean r, 1/sqrt(2n)
    2      2.646     1.296   0.4899   0.5000
   10     55.564    12.410   0.2234   0.2236
   50   1336.172   133.611   0.1000   0.1000
Energy, n = 50: -0.005442 eV
Radial spread: 132.954 angstrom
Spread of distance from axis: 132.625 angstrom
Vertical quantum hbar*omega: 2.1769e-04 eV
Zero-point rms height: 132.295 angstrom
Mean z^2 times mean p_z^2: 0.2524 hbar^2
OK
```
